# The $Z^{5/3}$ term of the atomic energy

The energy of a neutral atom, expanded in falling powers of $Z^{1/3}$, has the third term $-\tfrac{11}{9}\,c_x Z^{5/3}$. Here $-c_xZ^{5/3}$ is the Dirac exchange energy of the Thomas-Fermi (TF) density. The extra $\tfrac29$ comes from the $\hbar^2$ correction for the bulk electrons.

## Premises and conventions

Atomic units are used: energies in hartree, lengths in bohr, $\hbar=m_e=e=1$. Each gradient carries one factor $\hbar$.

1. The atom is neutral, nonrelativistic and spin-paired, with a fixed point nucleus. Correlation is left out.
2. The electrons move in a common potential energy $V(r)$. Exchange is added to first order, in its local form.
3. Traces are expanded in gradients through $\hbar^2$. Their smooth part is kept, and the oscillating terms from closed classical orbits are dropped.

With $H=-\tfrac12\nabla^2+V$ and a factor 2 for spin, let $S=2\,\mathrm{tr}[(H-\mu)\Theta(\mu-H)]$. The energy is the stationary value of

$$E=S+\mu N-\frac1{8\pi}\int\Big|\nabla\Big(V+\frac Zr\Big)\Big|^2d^3r+E_x .$$

Without $E_x$, variation of $V$ gives $\nabla^2(V+Z/r)=-4\pi n$, and variation of $\mu$ fixes the electron number $N=Z$. Because $E$ is stationary, first-order corrections to $S$ and $E_x$ may be evaluated on the TF potential, for which $\mu=0$.

## Step 1: the trace through $\hbar^2$

Define $\chi$ by $e^{-i\mathbf p\cdot\mathbf r}e^{-\beta H}e^{i\mathbf p\cdot\mathbf r}=e^{-\beta(p^2/2+V)}\chi$, acting on 1. Differentiation in $\beta$ gives

$$\partial_\beta\chi=\tfrac12e^{\beta V}\nabla^2(e^{-\beta V}\chi)+i\,e^{\beta V}\mathbf p\cdot\nabla(e^{-\beta V}\chi).$$

Starting from $\chi_0=1$, first order gives $\chi_1=-\tfrac i2\beta^2\,\mathbf p\cdot\nabla V$. Second order gives

$$\partial_\beta\chi_2=\tfrac12(\beta^2|\nabla V|^2-\beta\nabla^2V)+\tfrac12\beta^2(\mathbf p\cdot\nabla)^2V-\tfrac12\beta^3(\mathbf p\cdot\nabla V)^2 .$$

Integrate over $\beta$ and average with the Gaussian weight, for which $\langle p_ip_j\rangle=\delta_{ij}/\beta$. The first-order term averages to zero, and

$$\langle\chi_2\rangle=-\frac{\beta^2}{12}\nabla^2V+\frac{\beta^3}{24}|\nabla V|^2 .$$

Integration by parts under $\int e^{-\beta V}d^3r$ replaces $\beta|\nabla V|^2$ by $\nabla^2V$. The surface term at infinity gives nothing after the Laplace inversion below as long as $\mu\le V(\infty)$. Hence

$$2\,\mathrm{tr}\,e^{-\beta H}=\frac{2}{(2\pi\beta)^{3/2}}\int e^{-\beta V}\Big[1-\frac{\beta^2}{24}\nabla^2V\Big]d^3r .$$

Since $\int_\varepsilon^\infty(\mu-\varepsilon)e^{-\beta\mu}d\mu=e^{-\beta\varepsilon}/\beta^2$, dividing by $\beta^2$ and inverting the Laplace transform gives $-S$. The power $\beta^{-k-1}e^{-\beta V}$ inverts to $(\mu-V)^k/\Gamma(k+1)$. With the local Fermi momentum $p=\sqrt{2(\mu-V)}$, taken as zero where $V>\mu$,

$$S=-\frac1{15\pi^2}\int p^5\,d^3r+\frac1{24\pi^2}\int p\,\nabla^2V\,d^3r .\qquad(1)$$

The leading density is $n=p^3/3\pi^2$.

## Step 2: removing the strongly bound electrons

For an atom, $\nabla^2V=4\pi Z\delta(\mathbf r)-4\pi n$. The delta function meets a divergent $p$, so (1) cannot be applied directly. Near the nucleus

$$V=-\frac Zr+v_0+O(\sqrt r),\qquad v_0=\int\frac nr\,d^3r .$$

Take the reference $V_C=-Z/r+v_0$, sum its levels directly, and apply (1) to the difference between $V$ and $V_C$.

**Reference levels.** The energies are $-Z^2/2n^2+v_0$ with $2n^2$ states each, where $n$ here denotes the principal quantum number. With $\nu=Z/\sqrt{2v_0}$ and $\mu=0$,

$$S_C=-Z^2\sum_{1\le n\le\nu}\Big(1-\frac{n^2}{\nu^2}\Big).$$

The summand is even in $n$ and equals 1 at $n=0$. The sum is therefore half the sum over all integers $|n|\le\nu$, less $\tfrac12$. Poisson summation gives

$$S_C=-\frac23\nu Z^2+\frac{Z^2}2-2Z^2\sum_{k\ge1}\int_0^\nu\Big(1-\frac{n^2}{\nu^2}\Big)\cos(2\pi kn)\,dn .$$

The terms $k\ge1$ oscillate with $\nu$ and belong to $k$ repetitions of the Kepler orbit. Premise 3 drops them. The first term equals the TF integral for $V_C$:

$$-\frac1{15\pi^2}\int p_C^5\,d^3r=-\frac23\nu Z^2 .$$

The reference thus contributes its TF value plus $Z^2/2$.

**Difference.** Spread the nuclear charge over a small shell of radius $\epsilon$, in the same way for $V$ and $V_C$. The delta terms then leave $\frac{Z}{6\pi}(p-p_C)$ at $r=\epsilon$. Here

$$p-p_C=\frac{2(V_C-V)}{p+p_C}=O(\epsilon),$$

because the numerator is $O(\sqrt\epsilon)$ and the denominator grows as $1/\sqrt\epsilon$. The delta terms cancel as $\epsilon\to0$. For $r>0$ one has $\nabla^2V_C=0$, so the term $-4\pi n$ of $V$ remains. The two TF integrals of $V_C$ cancel, and

$$S=-\frac1{15\pi^2}\int p^5d^3r+\frac{Z^2}2-\frac1{6\pi}\int n\,p\,d^3r .\qquad(2)$$

The last term is the $\hbar^2$ energy of the bulk electrons:

$$E_{\hbar^2}=-\frac1{18\pi^3}\int p^4\,d^3r .$$

## Step 3: exchange and the factor $2/9$

In a locally uniform spin-paired gas the one-particle density matrix at separation $s$ is $3n\,j_1(z)/z$, with $z=ps$. The exchange energy per volume is

$$-\frac14\int\frac{9n^2j_1^2(z)}{z^2\,s}\,d^3s=-\frac{9\pi n^2}{p^2}\int_0^\infty\frac{j_1^2(z)}z\,dz=-\frac{p^4}{4\pi^3},$$

since the last integral is $\tfrac14$. Therefore

$$E_x=-\frac1{4\pi^3}\int p^4\,d^3r,\qquad E_{\hbar^2}=\frac29E_x,\qquad E_x+E_{\hbar^2}=\frac{11}9E_x .$$

## Step 4: powers of $Z$

Write $V=-(Z/r)\Phi(x)$ with $r=bZ^{-1/3}x$ and $b=\tfrac12(3\pi/4)^{2/3}$. Poisson's equation becomes

$$\Phi''=\frac{\Phi^{3/2}}{\sqrt x},\qquad\Phi(0)=1,\quad\Phi(\infty)=0 .$$

Let $B=-\Phi'(0)$. Then $v_0=(B/b)Z^{4/3}$. By stationarity, $dE_{TF}/dZ$ is the explicit derivative at fixed $V$, which is $-v_0$; the term $\mu\,dN/dZ$ vanishes. Integration from $Z=0$ gives

$$E_{TF}=-\frac{3B}{7b}Z^{7/3}.$$

With $p^2=2Z\Phi/r$, the exchange integral becomes

$$E_x=-c_xZ^{5/3},\qquad c_x=\frac{4b}{\pi^2}\,I,\qquad I=\int_0^\infty\Phi^2dx .$$

**Order of the remainder.** In the interior $p^2\sim Z/r$, so two further gradients cost a factor $1/(pr)^2\sim1/(Zr)$.

- The integral of $np$ receives $Z^2dr$ from each $dr$. The next gradient order therefore gives $Z\,dr/r$, which sums to order $Z\ln Z$ between $r\sim1/Z$ and $r\sim Z^{-1/3}$.
- Inside $r\sim1/Z$, a number of electrons of order 1 feels $V-V_C\sim Z$, which gives order $Z$.
- The $\hbar^2$ correction displaces about $(Zr)^{1/2}$ electrons at radius $r$. Their self-energy is of order $Z$ per octave of $r$, again $Z\ln Z$ in total.
- Exchange displaces about $Zr^2$ electrons, with self-energy $Z^2r^3\sim Z$ at $r\sim Z^{-1/3}$.

By this power counting, under the stated premises, no further term of order $Z^{5/3}$ arises.

## Step 5: the two constants

Set

$$t=144^{-1/6}x^{1/2}\Phi^{1/6},\qquad u=-\Big(\frac{16}3\Big)^{1/3}\Phi^{-4/3}\Phi',\qquad\int_x^\infty\Phi^2dx'=144^{1/3}\Phi^{5/3}g .$$

Differentiation and the equation for $\Phi$ give

$$\frac{du}{dt}=\frac{8(tu^2-1)}{1-t^2u},\qquad\frac{dg}{dt}=\frac{t(10ug-2)}{1-t^2u}.$$

The nucleus lies at $t=0$. The tail $\Phi\to144/x^3$ lies at $t=1$, where $u=1$ and $g=\tfrac15$. A tail perturbation $\Phi=144x^{-3}(1-Cx^{-\lambda})$ requires $\lambda^2+7\lambda-6=0$. The decaying one, $\lambda=(\sqrt{73}-7)/2$, fixes the slope $du/dt=-2(1-\lambda)=-(9-\sqrt{73})$ at $t=1$.

Substitute $t=1-\tfrac{24}5w/(1+w)^2$ and expand $u$ and $g$ in powers of $w$ through $w^{18}$. Each order fixes one new coefficient linearly. At $t=0$ the sums give

$$B=\Big(\frac3{16}\Big)^{1/3}u(0)=1.588,\qquad I=144^{1/3}g(0)=0.6154.$$

Hence $c_x=0.2208$ and $\tfrac{11}9c_x=0.2699$.

## Result

$$E=-\frac{3B}{7b}Z^{7/3}+\frac12Z^2-\frac{11}9c_xZ^{5/3}$$

$$E=-0.7687\,Z^{7/3}+\tfrac12Z^2-0.2699\,Z^{5/3}\ \text{hartree}.$$

## Illustration: zinc, $Z=30$

| Contribution | Formula | Energy (hartree) |
|---|---|---|
| Thomas-Fermi | $-(3B/7b)Z^{7/3}$ | -2149.8 |
| Strongly bound electrons | $Z^2/2$ | 450.0 |
| Exchange | $-c_xZ^{5/3}$ | -64.0 |
| Bulk $\hbar^2$ correction | $-\tfrac29c_xZ^{5/3}$ | -14.2 |
| Sum | | -1778.0 |

The two contributions of order $Z^{5/3}$ together lower the model energy of zinc by 78.2 hartree.